# Precursor flow from a saturated ideal bubbler: verification in Python

```python
"""Steady saturated bubbler: F_p = F_c * p_s / (P - p_s).

F_c, F_p : carrier and precursor number flows (1/s)
P, p_s   : total headspace pressure and saturation pressure (eV/A^3)
theta    : k_B T (eV); L : evaporation enthalpy (eV per molecule)
v        : liquid volume per molecule (A^3)
G        : evaporation coefficient, rate = G * (p_s - p)
C        : outlet conductance, total outflow = C * (P - P_d)
The law is compared with Gibbs-energy minimisation and with time
integration of a well-mixed headspace. All parameters are model values.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

theta0 = 0.027
enthalpy = 0.54
liquid_volume = 300.0
p_sat = 1.0e-9
P_head = 1.0e-8
P_down = 2.0e-9
carrier_flow = 4.5e19
conductance = 6.25e27
head_volume = 1.0e26
G_finite = 1.0e29
G_fast = 1.0e33


def bubbler_flow(F_c, p, P):
    return F_c * p / (P - p)


def gibbs_ratio(theta, P, v, r_max=50.0):
    """Precursor/carrier ratio in the gas that minimises Gibbs energy."""
    mu_liquid = -enthalpy * (1 - theta / theta0) + v * (P - p_sat)

    def gibbs_per_carrier(r):
        x = r / (1 + r)
        mu_vapour = theta * np.log(P * x / p_sat)
        mu_carrier = theta * np.log(P * (1 - x) / p_sat)
        return r * (mu_vapour - mu_liquid) + mu_carrier

    found = minimize_scalar(gibbs_per_carrier, bounds=(1e-6, r_max),
                            method="bounded",
                            options={"xatol": 1e-11, "maxiter": 1000})
    assert found.success
    return found.x


def run_headspace(F_c, G, duration=40.0):
    """Integrate particle numbers; return P, p, precursor outflow."""
    scale = 1e19

    def rates(_, y):
        p_c, p_v = y * scale * theta0 / head_volume
        total = p_c + p_v
        out = conductance * (total - P_down)
        return np.array([F_c - out * p_c / total,
                         G * (p_sat - p_v) - out * p_v / total]) / scale

    start = [P_down * head_volume / theta0 / scale, 0.0]
    run = solve_ivp(rates, (0, duration), start, method="Radau",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    p_c, p_v = run.y[:, -1] * scale * theta0 / head_volume
    total = p_c + p_v
    return total, p_v, conductance * (total - P_down) * p_v / total


def restricted_pressure(F_c):
    """Larger root of the saturated pressure balance."""
    b = P_down + p_sat + F_c / conductance
    return (b + np.sqrt(b * b - 4 * P_down * p_sat)) / 2


# Gas composition at equilibrium, from dilute vapour to near boiling.
for P in (1.2e-9, 2e-9, 1e-8, 5e-8):
    assert np.isclose(gibbs_ratio(theta0, P, 0.0),
                      bubbler_flow(1.0, p_sat, P), rtol=3e-6)

# Effect of total pressure on the liquid; it must be resolved.
exponent = liquid_volume * (P_head - p_sat) / theta0
p_corrected = p_sat * np.exp(exponent)
ratio_compressed = gibbs_ratio(theta0, P_head, liquid_volume)
ratio_simple = bubbler_flow(1.0, p_sat, P_head)
assert np.isclose(ratio_compressed,
                  bubbler_flow(1.0, p_corrected, P_head), rtol=3e-6)
assert ratio_compressed / ratio_simple - 1 > 5e-5

# Below the saturation pressure the minimum runs away to any bound.
for bound in (50.0, 1000.0):
    assert gibbs_ratio(theta0, 0.9 * p_sat, 0.0, bound) > 0.99 * bound

# Temperature sensitivity at fixed headspace pressure and carrier flow,
# from the minimised Gibbs energy.
h = 1e-3
slope_numeric = (np.log(gibbs_ratio(theta0 * np.exp(h), P_head, 0.0))
                 - np.log(gibbs_ratio(theta0 * np.exp(-h), P_head, 0.0))
                 ) / (2 * h)
slope = enthalpy / theta0 * P_head / (P_head - p_sat)
# Tolerance covers the finite-difference truncation error.
assert abs(slope_numeric - slope) < 0.01

# Fast evaporation: pressure and flow, including large carrier flow.
# Tolerance covers the small undersaturation left at finite G_fast.
for factor in (1, 2, 100):
    F_c = factor * carrier_flow
    P_run, p_run, F_run = run_headspace(F_c, G_fast)
    P_root = restricted_pressure(F_c)
    assert np.isclose(P_run, P_root, rtol=2e-5)
    assert np.isclose(F_run, bubbler_flow(F_c, p_sat, P_root), rtol=2e-5)
    assert np.isclose(F_run, conductance * p_sat * (1 - P_down / P_root),
                      rtol=2e-5)
    if factor == 1:
        P_steady, F_steady = P_run, F_run
    if factor == 2:
        P_double, F_double = P_run, F_run
    if factor == 100:
        F_large = F_run

# Slow evaporation: the actual partial pressure enters the law.
P_slow, p_slow, F_slow = run_headspace(carrier_flow, G_finite)
saturation = p_slow / p_sat
assert np.isclose(F_slow, bubbler_flow(carrier_flow, p_slow, P_slow),
                  rtol=1e-6)
assert np.isclose(1 - saturation, F_slow / (G_finite * p_sat), rtol=1e-5)
assert F_slow < 0.99 * bubbler_flow(carrier_flow, p_sat, P_slow)

# Start-up: carrier accumulates, so the steady law must fail.
early_time = 0.3
P_early, p_early, F_early = run_headspace(carrier_flow, G_fast, early_time)
F_early_law = bubbler_flow(carrier_flow, p_early, P_early)
assert abs(F_early / F_early_law - 1) > 0.05

F_main = bubbler_flow(carrier_flow, p_sat, P_head)
F_short = carrier_flow * p_sat / P_head
assert np.isclose(1 - F_short / F_main, p_sat / P_head, rtol=1e-12)
F_wrong = bubbler_flow(carrier_flow, p_sat, P_down)

print("MODEL INPUTS")
print(f"thermal energy k_B T = {theta0:.3f} eV")
print(f"evaporation enthalpy = {enthalpy:.2f} eV per molecule")
print(f"liquid volume per molecule = {liquid_volume:.0f} A^3")
print(f"saturation pressure = {p_sat:.2e} eV/A^3")
print(f"headspace pressure = {P_head:.2e} eV/A^3")
print(f"downstream (reactor) pressure = {P_down:.2e} eV/A^3")
print(f"carrier flow = {carrier_flow:.2e} 1/s")
print(f"outlet conductance = {conductance:.3e} A^3/(eV s)")
print(f"headspace volume = {head_volume:.1e} A^3")
print(f"finite evaporation coefficient = {G_finite:.1e} A^3/(eV s)")
print(f"fast evaporation coefficient = {G_fast:.1e} A^3/(eV s)")
print("SATURATED FLOW")
print(f"precursor/carrier ratio, law = {ratio_simple:.6f}")
print(f"ratio, Gibbs minimum with liquid volume = {ratio_compressed:.6f}")
print(f"liquid-pressure exponent = {exponent:.2e}")
print(f"precursor flow = {F_main:.3e} 1/s")
print(f"precursor flow = {F_main / N_A:.3e} mol/s")
print(f"total outflow = {carrier_flow + F_main:.3e} 1/s")
print(f"shortcut F_c p_s/P = {F_short:.3e} 1/s")
print(f"shortcut shortfall = {100 * (1 - F_short / F_main):.1f} percent")
print(f"flow if reactor pressure is misused = {F_wrong:.3e} 1/s")
print(f"overestimate factor from that misuse = {F_wrong / F_main:.2f}")
print(f"heat demand = {enthalpy * F_main:.3e} eV/s")
print(f"d ln F_p / d ln T at fixed P, formula = {slope:.3f}")
print(f"d ln F_p / d ln T at fixed P, Gibbs minimum = {slope_numeric:.3f}")
print("HEADSPACE INTEGRATION")
print(f"steady pressure, fast evaporation = {P_steady:.4e} eV/A^3")
print(f"steady precursor flow = {F_steady:.4e} 1/s")
print(f"pressure at doubled carrier flow = {P_double:.4e} eV/A^3")
print(f"precursor flow at doubled carrier = {F_double:.4e} 1/s")
print(f"gain on doubling = {100 * (F_double / F_steady - 1):.1f} percent")
print(f"precursor flow at 100 times carrier = {F_large:.4e} 1/s")
print(f"upper limit C p_s = {conductance * p_sat:.4e} 1/s")
print(f"finite evaporation: saturation = {saturation:.4f}")
print(f"finite evaporation: pressure = {P_slow:.4e} eV/A^3")
print(f"finite evaporation: precursor flow = {F_slow:.4e} 1/s")
print(f"start-up time examined = {early_time:.1f} s")
print(f"start-up pressure = {P_early:.3e} eV/A^3")
print(f"start-up actual precursor outflow = {F_early:.3e} 1/s")
print(f"start-up outflow from steady law = {F_early_law:.3e} 1/s")
print("checks complete")
```

It prints:

```
MODEL INPUTS
thermal energy k_B T = 0.027 eV
evaporation enthalpy = 0.54 eV per molecule
liquid volume per molecule = 300 A^3
saturation pressure = 1.00e-09 eV/A^3
headspace pressure = 1.00e-08 eV/A^3
downstream (reactor) pressure = 2.00e-09 eV/A^3
carrier flow = 4.50e+19 1/s
outlet conductance = 6.250e+27 A^3/(eV s)
headspace volume = 1.0e+26 A^3
finite evaporation coefficient = 1.0e+29 A^3/(eV s)
fast evaporation coefficient = 1.0e+33 A^3/(eV s)
SATURATED FLOW
precursor/carrier ratio, law = 0.111111
ratio, Gibbs minimum with liquid volume = 0.111123
liquid-pressure exponent = 1.00e-04
precursor flow = 5.000e+18 1/s
precursor flow = 8.303e-06 mol/s
total outflow = 5.000e+19 1/s
shortcut F_c p_s/P = 4.500e+18 1/s
shortcut shortfall = 10.0 percent
flow if reactor pressure is misused = 4.500e+19 1/s
overestimate factor from that misuse = 9.00
heat demand = 2.700e+18 eV/s
d ln F_p / d ln T at fixed P, formula = 22.222
d ln F_p / d ln T at fixed P, Gibbs minimum = 22.222
HEADSPACE INTEGRATION
steady pressure, fast evaporation = 1.0000e-08 eV/A^3
steady precursor flow = 5.0000e+18 1/s
pressure at doubled carrier flow = 1.7284e-08 eV/A^3
precursor flow at doubled carrier = 5.5268e+18 1/s
gain on doubling = 10.5 percent
precursor flow at 100 times carrier = 6.2327e+18 1/s
upper limit C p_s = 6.2500e+18 1/s
finite evaporation: saturation = 0.9524
finite evaporation: pressure = 9.9612e-09 eV/A^3
finite evaporation: precursor flow = 4.7575e+18 1/s
start-up time examined = 0.3 s
start-up pressure = 5.680e-09 eV/A^3
start-up actual precursor outflow = 4.049e+18 1/s
start-up outflow from steady law = 9.615e+18 1/s
checks complete
```
